# Square-Root Gain Saturation in a Broad Inhomogeneous Distribution of Lorentzian Emitters: a numerical check

```python
"""Saturation of line-centre gain in a broad inhomogeneous distribution.

Result under test: g(s) = g0/sqrt(1+s), s = I/I_sat, when the distribution of
resonances is much broader than the power-broadened Lorentzian line.
Symbols: x = 2*(nu-nu')/homogeneous FWHM; L = 1/(1+x^2);
w = upper minus lower population per emitter, w0 its value without signal;
T1, T2 = inversion and dipole relaxation times;
a = sqrt(ln 2)*homogeneous FWHM/inhomogeneous FWHM (Gaussian distribution).
Material parameters are rough typical values for cooled Er-doped silica.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfcx

# Midpoint grid in theta with x = tan(theta) covers the whole detuning axis.
n_grid = 20000
theta = (np.arange(n_grid) + 0.5) * np.pi / n_grid - np.pi / 2
x_grid = np.tan(theta)
dx_grid = (1 + x_grid**2) * np.pi / n_grid


def bloch(x, s, t1_over_t2, w0=1.0):
    """Steady state of the Bloch equations, time in units of T2."""
    x = np.atleast_1d(np.asarray(x, dtype=float))
    rabi = np.sqrt(s / t1_over_t2)
    m = np.zeros((x.size, 3, 3))
    m[:, 0, 0] = -1
    m[:, 0, 1] = -x
    m[:, 1, 0] = x
    m[:, 1, 1] = -1
    m[:, 1, 2] = rabi
    m[:, 2, 1] = -rabi
    m[:, 2, 2] = -1 / t1_over_t2
    rhs = np.zeros((x.size, 3, 1))
    rhs[:, 2, 0] = -w0 / t1_over_t2
    sol = np.linalg.solve(m, rhs)[:, :, 0]
    return sol[:, 1], sol[:, 2], rabi


def summed_gain(s, t1_over_t2, density):
    """Emitted power over intensity, up to a constant, from Bloch solutions."""
    v, _, rabi = bloch(x_grid, s, t1_over_t2)
    return np.sum(density * v * dx_grid) / rabi


def gauss_average(values, a):
    """Average over a Gaussian distribution of resonances."""
    return np.sum(np.exp(-(a * x_grid)**2) * values * dx_grid) * a / np.sqrt(np.pi)


def gauss_ratio(s, a):
    """Saturated over small-signal gain for a Gaussian of finite width."""
    b = np.sqrt(1 + s)
    return erfcx(a * b) / (b * erfcx(a))


# ---- Test: flat and broad non-Gaussian distributions, summed Bloch solutions
flat = np.ones(n_grid)
sech = 1 / np.cosh((x_grid - 200) / 1000)
s_table = [1.0, 3.0, 8.0, 99.0]
flat_numeric = []
for ratio_t in (0.5, 50.0):
    flat_small = summed_gain(1e-9, ratio_t, flat)
    sech_small = summed_gain(1e-9, ratio_t, sech)
    for s in s_table:
        law = 1 / np.sqrt(1 + s)
        r_flat = summed_gain(s, ratio_t, flat) / flat_small
        r_sech = summed_gain(s, ratio_t, sech) / sech_small
        assert abs(r_flat / law - 1) < 1e-6
        # finite width 1000 allows a relative departure of order sqrt(1+s)/1000
        assert abs(r_sech / law - 1) < 0.01
        if ratio_t == 50.0:
            flat_numeric.append(r_flat)

# ---- Test: depth and width of the hole burnt in the inversion
s_ex = 3.0
w_centre = bloch(0, s_ex, 50.0)[1][0]
hole_depth = 1 - w_centre
half_x = brentq(lambda x: 1 - bloch(x, s_ex, 50.0)[1][0] - hole_depth / 2, 0, 50)
assert abs(hole_depth - s_ex / (1 + s_ex)) < 1e-9
assert abs(half_x - np.sqrt(1 + s_ex)) < 1e-8

# ---- Test: Gaussian distribution, closed form, bounds and strong-field limit
for a in (0.01, 0.1, 0.8):
    assert abs(gauss_average(1.0, a) - 1) < 1e-8
    for s in (0.0, 3.0, 50.0):
        b = np.sqrt(1 + s)
        factor = gauss_average(1 / (b**2 + x_grid**2), a) * b / (a * np.sqrt(np.pi))
        assert abs(factor - erfcx(a * b)) < 1e-7
        assert 1 - 2 * a * b / np.sqrt(np.pi) <= factor <= 1
s_huge = 1e4 / 0.1**2
strong = [gauss_average(1 / (1 + k * s_huge + x_grid**2), 0.1) for k in (1, 4)]
assert abs(strong[0] / strong[1] - 4) < 0.01

# ---- Worked example: inputs
wavelength = 1530e-9
index = 1.45
lifetime = 10e-3
branching = 0.2
pump_rate = 300.0
er_density = 1e25
width_h_nm, width_i_nm = 0.1, 10.0
mode_area = 10e-12
length = 1.0
power_in = 5e-6
temperature = 20.0

to_hz = const.c / wavelength**2 * 1e-9
width_h, width_i = width_h_nm * to_hz, width_i_nm * to_hz
photon = const.h * const.c / wavelength
a_rate = branching / lifetime
t1 = 1 / (pump_rate + 1 / lifetime)
t2 = 1 / (np.pi * width_h)
w0 = (pump_rate * lifetime - 1) / (pump_rate * lifetime + 1)
sigma0 = wavelength**2 * a_rate / (4 * np.pi**2 * index**2 * width_h)
i_sat = photon / (2 * sigma0 * t1)
p_sat = i_sat * mode_area
a_ex = np.sqrt(np.log(2)) * width_h / width_i
p_peak = 2 / width_i * np.sqrt(np.log(2) / np.pi)
g0 = er_density * w0 * wavelength**2 * a_rate * p_peak / (8 * np.pi * index**2)
db = 10 / np.log(10)

# ---- Test: saturation intensity from the transition dipole and the field
omega = 2 * np.pi * const.c / wavelength
dipole_sq = (3 * np.pi * const.epsilon_0 * const.hbar * const.c**3 * a_rate
             / (index * omega**3))
field_sq = 2 * i_sat / (index * const.epsilon_0 * const.c)
rabi_sq = dipole_sq / 3 * field_sq / const.hbar**2
w_half = bloch(0, rabi_sq * t1 * t2, t1 / t2, w0)[1][0]
assert abs(w_half / w0 - 0.5) < 1e-6

# ---- Test: small-signal gain summed directly over the Gaussian distribution
g_direct = er_density * w0 * sigma0 * gauss_average(1 / (1 + x_grid**2), a_ex)
assert abs(g_direct / g0 - 1) < 2 * a_ex / np.sqrt(np.pi)


# ---- Test: erbium with an explicit pump level of finite lifetime
def erbium_inversion(s, pump_level_life):
    """n2 - n1 on resonance from the three-level rate equations."""
    w_st = s / (2 * t1)
    m = np.array([[1.0, 1.0, 1.0],
                  [pump_rate, 0.0, -1 / pump_level_life],
                  [w_st, -w_st - 1 / lifetime, 1 / pump_level_life]])
    n1, n2, _ = np.linalg.solve(m, np.array([1.0, 0.0, 0.0]))
    return n2 - n1


for s in (0.0, 1.0, 3.0):
    assert abs(erbium_inversion(s, 1e-9) * (1 + s) / w0 - 1) < 1e-5
pump_level_shift = erbium_inversion(s_ex, 10e-6) * (1 + s_ex) / w0 - 1
assert abs(pump_level_shift) < 0.01


# ---- Amplifier: direct integration against the implicit solution
def output_s(gain_law, s_in, loss=0.0):
    sol = solve_ivp(lambda z, y: (gain_law(y) - loss) * y, (0, length), [s_in],
                    rtol=1e-9, atol=1e-12)
    return sol.y[0, -1]


def implicit(s):
    b = np.sqrt(1 + s)
    return 2 * b + np.log((b - 1) / (b + 1))


s_in = power_in / p_sat
s_out = output_s(lambda s: g0 / np.sqrt(1 + s), s_in)
s_root = brentq(lambda s: implicit(s) - implicit(s_in) - g0 * length,
                s_in, s_in * np.exp(g0 * length))
assert abs(s_out / s_root - 1) < 1e-6
s_out_hom = output_s(lambda s: g0 / (1 + s), s_in)
s_out_gauss = output_s(
    lambda s: g0 * erfcx(a_ex * np.sqrt(1 + s)) / np.sqrt(1 + s), s_in)
loss_db = 1.0
s_out_loss = output_s(lambda s: g0 / np.sqrt(1 + s), s_in, loss_db / db)


# ---- Sizes of neglected effects at s = 3
def migration_ratio(s, hop_rate):
    """Gain ratio when excitation hops at hop_rate to a random class."""
    gamma = 1 / t1
    lor = 1 / (1 + x_grid**2)
    denominator = gamma + hop_rate + gamma * s * lor
    mean_inv = gauss_average(1 / denominator, a_ex)
    mean_w = gamma * mean_inv / (1 - hop_rate * mean_inv)
    source = gamma + hop_rate * mean_w
    return source * gauss_average(lor / denominator, a_ex) / gauss_average(lor, a_ex)


assert abs(migration_ratio(s_ex, 0.0) - gauss_ratio(s_ex, a_ex)) < 1e-7
transfer_c = 1e-39  # cm^6/s, rough
hops = [transfer_c * (4 * np.pi * n / 3)**2 for n in (1e19, 1e20)]
migration = [migration_ratio(s_ex, k) for k in hops]

# Single linear dipoles at random angles; cross-section goes as 3*cos^2.
orientation = quad(lambda c: 3 * c**2 / np.sqrt(1 + 3 * c**2 * s_ex), 0, 1)[0]

# Gaussian mode: peak intensity is twice power/effective area.
s_peak = 2 * s_ex
mode_ratio = quad(lambda u: np.exp(-u) / np.sqrt(1 + s_peak * np.exp(-u)), 0, 60)[0]
assert abs(mode_ratio - 2 * (np.sqrt(1 + s_peak) - 1) / s_peak) < 1e-7

# Forward spontaneous emission in the signal line alone, two polarisations,
# unsaturated amplifier. Lines to higher ground Stark levels are left out.
n_sp = (1 + w0) / (2 * w0)
ase_density = 2 * n_sp * photon * (np.exp(g0 * length) - 1)
s_ase = ase_density * np.pi * width_h / 2 / p_sat

stark_mev = 6.0
kt_mev = const.k * temperature / const.e * 1e3
stark_factor = np.exp(-stark_mev / kt_mev)

# ---- Output
print("s | summed Bloch, flat | 1/sqrt(1+s) | example Gaussian | 1/(1+s)")
for s, r in zip(s_table, flat_numeric):
    print(f"{s:.0f} | {r:.5f} | {1/np.sqrt(1+s):.5f} | "
          f"{gauss_ratio(s, a_ex):.5f} | {1/(1+s):.5f}")
print(f"wavelength {wavelength*1e9:.0f} nm, index {index:.2f}")
print(f"temperature {temperature:.0f} K")
print(f"homogeneous width {width_h_nm:.1f} nm = {width_h/1e9:.2f} GHz")
print(f"inhomogeneous width {width_i_nm:.0f} nm = {width_i/1e12:.3f} THz")
print(f"lifetime {lifetime*1e3:.0f} ms, line branching {branching:.1f}")
print(f"line spontaneous rate A {a_rate:.0f} 1/s")
print(f"pump rate {pump_rate:.0f} 1/s, T1 {t1*1e3:.2f} ms, T2 {t2*1e12:.1f} ps")
print(f"unsaturated inversion w0 {w0:.2f}")
print(f"erbium density {er_density*1e-6:.0e} cm^-3")
print(f"peak cross-section {sigma0*1e4:.3e} cm2")
print(f"photon energy {photon/const.e:.4f} eV")
print(f"saturation intensity {i_sat*1e-4:.1f} W/cm2")
print(f"mode area {mode_area*1e12:.0f} um2, saturation power {p_sat*1e6:.2f} uW")
print(f"peak of distribution p {p_peak*1e12:.4f} per THz")
print(f"width parameter a {a_ex:.5f}, 1/a^2 {1/a_ex**2:.0f}")
print(f"g0 broad limit {g0/100:.5f} 1/cm = {g0*db/100:.4f} dB/cm")
print(f"g0 summed over Gaussian {g_direct/100:.5f} 1/cm")
print(f"at s=3: power {s_ex*p_sat*1e6:.1f} uW")
print(f"at s=3: gain by the law {g0*db/100/np.sqrt(1+s_ex):.4f} dB/cm")
print(f"at s=3: hole depth {hole_depth:.3f}, width {half_x*width_h_nm:.3f} nm")
print(f"amplifier length {length:.0f} m, input {power_in*1e6:.1f} uW, s_in {s_in:.3f}")
print(f"small-signal gain of amplifier, broad limit {g0*length*db:.2f} dB")
for label, value in (("square-root law", s_out), ("homogeneous law", s_out_hom),
                     ("finite Gaussian width", s_out_gauss),
                     (f"law with {loss_db:.0f} dB/m loss", s_out_loss)):
    print(f"output, {label}: s {value:.3f}, {value*p_sat*1e6:.2f} uW, "
          f"gain {db*np.log(value/s_in):.2f} dB")
print("Neglected effects: gain ratio at s=3 (law gives 0.5)")
for temp, width in ((20, 0.1), (77, 1.0), (300, 10.0)):
    a = np.sqrt(np.log(2)) * width / width_i_nm
    print(f"  width {width:.1f} nm (rough, {temp} K): {gauss_ratio(s_ex, a):.4f}")
for n, k, r in zip((1e19, 1e20), hops, migration):
    print(f"  migration at {n:.0e} cm^-3, {k:.2f} 1/s: {r:.4f}")
print(f"  transfer constant used {transfer_c:.0e} cm^6/s")
print(f"  random linear dipoles: {orientation:.4f}")
print(f"  Gaussian mode, uniform doping: {mode_ratio:.4f}")
print(f"pump level of 10 us: inversion shift at s=3 {100*pump_level_shift:.3f} %")
print(f"spontaneous emission, signal line only, at output: equivalent s {s_ase:.4f}")
print(f"kT {kt_mev:.3f} meV, Stark gap {stark_mev:.0f} meV, "
      f"Boltzmann factor {stark_factor:.4f}")
print("all assertions hold")
```

Output:

```
s | summed Bloch, flat | 1/sqrt(1+s) | example Gaussian | 1/(1+s)
1 | 0.70711 | 0.70711 | 0.70438 | 0.50000
3 | 0.50000 | 0.50000 | 0.49536 | 0.25000
8 | 0.33333 | 0.33333 | 0.32719 | 0.11111
99 | 0.10000 | 0.10000 | 0.09212 | 0.01000
wavelength 1530 nm, index 1.45
temperature 20 K
homogeneous width 0.1 nm = 12.81 GHz
inhomogeneous width 10 nm = 1.281 THz
lifetime 10 ms, line branching 0.2
line spontaneous rate A 20 1/s
pump rate 300 1/s, T1 2.50 ms, T2 24.9 ps
unsaturated inversion w0 0.50
erbium density 1e+19 cm^-3
peak cross-section 4.404e-19 cm2
photon energy 0.8104 eV
saturation intensity 59.0 W/cm2
mode area 10 um2, saturation power 5.90 uW
peak of distribution p 0.7336 per THz
width parameter a 0.00833, 1/a^2 14427
g0 broad limit 0.03250 1/cm = 0.1411 dB/cm
g0 summed over Gaussian 0.03219 1/cm
at s=3: power 17.7 uW
at s=3: gain by the law 0.0706 dB/cm
at s=3: hole depth 0.750, width 0.200 nm
amplifier length 1 m, input 5.0 uW, s_in 0.848
small-signal gain of amplifier, broad limit 14.11 dB
output, square-root law: s 5.113, 30.14 uW, gain 7.80 dB
output, homogeneous law: s 2.876, 16.96 uW, gain 5.30 dB
output, finite Gaussian width: s 4.998, 29.47 uW, gain 7.70 dB
output, law with 1 dB/m loss: s 4.299, 25.35 uW, gain 7.05 dB
Neglected effects: gain ratio at s=3 (law gives 0.5)
  width 0.1 nm (rough, 20 K): 0.4954
  width 1.0 nm (rough, 77 K): 0.4584
  width 10.0 nm (rough, 300 K): 0.3101
  migration at 1e+19 cm^-3, 1.75 1/s: 0.4961
  migration at 1e+20 cm^-3, 175.46 1/s: 0.5611
  transfer constant used 1e-39 cm^6/s
  random linear dipoles: 0.4260
  Gaussian mode, uniform doping: 0.5486
pump level of 10 us: inversion shift at s=3 -0.131 %
spontaneous emission, signal line only, at output: equivalent s 0.0329
kT 1.723 meV, Stark gap 6 meV, Boltzmann factor 0.0308
all assertions hold
```
